# Quantum capacitance of graphene at finite temperature: test program

```python
# Result under test: the quantum capacitance per area of ideal graphene,
#   C_q = e^2 dN/dmu = 4 e^2 kT / (pi (hbar v)^2) * ln(2 cosh(mu / 2kT)),
# its minimum 4 ln2 e^2 kT / (pi (hbar v)^2) at mu = 0, and its linear growth
# 2 e^2 |mu| / (pi (hbar v)^2) for |mu| >> kT.
# N = n - p: net electron density; mu: chemical potential from the Dirac point;
# v: band velocity; kT: thermal energy; E_F = hbar v sqrt(pi N): Fermi energy
# of the same density at zero temperature.
# Internal units: eV, nm, volt; capacitances in uF/cm2.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, spence

e = const.e
k_B = const.k / e                         # eV/K
velocity = 1.0e6                          # m/s, rough typical value
hv = const.hbar * velocity / e * 1e9      # eV nm
to_uF = e * 1e18 * 100                    # 1/(eV nm2) -> uF/cm2
slope = 2 / (np.pi * hv**2) * to_uF       # uF/cm2 per eV


def cq_formula(mu, kT):
    y = np.asarray(mu) / (2 * kT)
    return 2 * slope * kT * np.logaddexp(y, -y)


def density_formula(mu, kT):
    """Net density in 1/nm2 from the dilogarithm form, for mu >= 0."""
    li2 = spence(1 + np.exp(-mu / kT))
    return (mu**2 + np.pi**2 * kT**2 / 3 + 4 * kT**2 * li2) / (np.pi * hv**2)


def density_quad(mu, kT):
    """Electrons minus holes by direct integration over the cone."""
    def carriers(m):
        top = max(m, 0.0) + 50 * kT
        return quad(lambda E: 2 * E / (np.pi * hv**2) * expit((m - E) / kT),
                    0, top, epsabs=0, epsrel=1e-11, limit=300)[0]
    return carriers(mu) - carriers(-mu)


def cq_numeric(mu, kT):
    h = 0.01 * kT
    return (density_quad(mu + h, kT) - density_quad(mu - h, kT)) / (2 * h) * to_uF


# Honeycomb lattice: sum over the full Brillouin zone, no cone assumed
lattice_const = 0.246                     # nm
hopping = 2 * hv / (np.sqrt(3) * lattice_const)
phase = 2 * np.pi * np.arange(900) / 900
band = hopping * np.abs(1 + np.exp(1j * phase)[:, None]
                        + np.exp(1j * phase)[None, :])
cell_area = np.sqrt(3) / 2 * lattice_const**2


def cq_lattice(mu, kT):
    total = 0.0
    for energy in (band, -band):
        occ = expit((mu - energy) / kT)
        total += np.mean(occ * (1 - occ)) / kT
    return 2 * total / cell_area * to_uF  # factor 2 for spin


T = 300.0
kT = k_B * T
c_min = 4 * np.log(2) * kT / (np.pi * hv**2) * to_uF

# Lattice sum against the closed form
lattice_dev = {m: cq_lattice(m, kT) / cq_formula(m, kT) - 1
               for m in (0.0, 0.1, 0.3)}
assert abs(lattice_dev[0.0]) < 1e-3       # band curvature of order (kT/t)^2
assert abs(lattice_dev[0.1]) < 3e-3
assert abs(lattice_dev[0.3]) < 1e-2       # band curvature of order (mu/t)^2

# Differentiated carrier integral against the closed form
for temp in (77.0, 300.0, 600.0):
    for m in (-0.15, 0.0, 0.02, 0.1, 0.3):
        num = cq_numeric(m, k_B * temp)
        assert abs(num / cq_formula(m, k_B * temp) - 1) < 1e-4

# Position, size, temperature law and curvature of the minimum
scan = np.array([cq_numeric(m, kT) for m in np.linspace(-0.2, 0.2, 21)])
assert np.argmin(scan) == 10
assert np.all(np.diff(scan[:11]) < 0) and np.all(np.diff(scan[10:]) > 0)
c0 = cq_numeric(0.0, kT)
assert abs(c0 / c_min - 1) < 1e-4
assert abs(cq_numeric(0.0, 2 * kT) / c0 - 2) < 1e-4
rise = cq_numeric(0.2 * kT, kT) / c0 - 1
assert abs(rise / (0.2**2 / (8 * np.log(2))) - 1) < 5e-3   # next order 0.2%

# Corrections to the linear law: exponential in mu, algebraic in E_F
excess = cq_numeric(6 * kT, kT) / slope - 6 * kT
assert abs(excess / (2 * kT * np.exp(-6)) - 1) < 5e-3      # next order 0.1%
ef_test = hv * np.sqrt(np.pi * density_quad(20 * kT, kT))
deficit = ef_test - cq_numeric(20 * kT, kT) / slope
assert abs(deficit / (np.pi**2 * kT**2 / (6 * ef_test)) - 1) < 5e-3

# Dilogarithm form of the density
for m in (0.01, 0.05, 0.3):
    assert abs(density_formula(m, kT) / density_quad(m, kT) - 1) < 1e-8

# Gate stack, rough values for a thin HfO2 top gate with no interface gap;
# a gap of 0.1 nm vacuum equivalent would lower c_ox by about a quarter
kappa, thickness = 16.0, 5.0              # relative permittivity, nm
c_ox = kappa * const.epsilon_0 / (thickness * 1e-9) * 100


def gate_voltage(mu, density):
    return mu + density * to_uF / c_ox


def solve_mu(voltage):
    return brentq(lambda m: gate_voltage(m, density_quad(m, kT)) - voltage,
                  -1.0, 1.0, xtol=1e-14, rtol=1e-13)


def c_series(mu):
    return 1 / (1 / c_ox + 1 / cq_formula(mu, kT))


for voltage in (0.0, 0.1, 0.5):
    dv = 2e-4
    dq = (density_quad(solve_mu(voltage + dv), kT)
          - density_quad(solve_mu(voltage - dv), kT)) * to_uF
    assert abs(dq / (2 * dv) / c_series(solve_mu(voltage)) - 1) < 1e-4

print("INPUTS (rough typical values)")
print(f"temperature = {T:.0f} K, kT = {1000*kT:.2f} meV")
print(f"band velocity = {velocity:.1e} m/s, hbar v = {hv:.4f} eV nm")
print(f"oxide permittivity = {kappa:.0f}, thickness = {thickness:.0f} nm")
print(f"oxide capacitance, ideal stack without interface gap = {c_ox:.3f} uF/cm2")
print("QUANTUM CAPACITANCE")
print(f"high-doping slope = {slope:.2f} uF/cm2 per eV")
print(f"minimum at 300 K = {c_min:.4f} uF/cm2")
print(f"minimum at 300 K, from carrier integral = {c0:.4f} uF/cm2")
print(f"minimum at 300 K, from lattice sum = {cq_lattice(0, kT):.4f} uF/cm2")
for temp in (77.0, 400.0):
    print(f"minimum at {temp:.0f} K = {cq_formula(0, k_B*temp):.4f} uF/cm2")
print("TABLE AT 300 K")
print("mu(eV) V_G(V) N(1e12/cm2) E_F(eV) C_q(uF/cm2) C_total(uF/cm2)")
for m in (0.0, 0.05, 0.1, 0.2, 0.3):
    dens = density_formula(m, kT)
    ef = hv * np.sqrt(np.pi * max(dens, 0.0))
    print(f"{m:.2f} {gate_voltage(m, dens):.4f} {100*dens:.3f} {ef:.4f} "
          f"{cq_formula(m, kT):.4f} {c_series(m):.4f}")
x_one = brentq(lambda x: 2 * np.log1p(np.exp(-x)) / x - 0.01, 0.5, 20)
print(f"linear law in mu good to 1% above mu/kT = {x_one:.2f}")
print(f"that is mu = {x_one*kT:.4f} eV at 300 K")
dens = density_formula(0.3, kT)
ef = hv * np.sqrt(np.pi * dens)
print(f"at mu = 0.3 eV: slope*mu = {slope*0.3:.4f} uF/cm2")
print(f"at mu = 0.3 eV: slope*E_F = {slope*ef:.4f} uF/cm2")
corrected = slope * (ef - np.pi**2 * kT**2 / (6 * ef))
print(f"same with thermal correction = {corrected:.4f} uF/cm2")

print("NEGLECTED EFFECTS")
sigma = 0.05                              # eV, rough rms on an oxide
shift = np.linspace(-8 * sigma, 8 * sigma, 4001)
weight = np.exp(-shift**2 / (2 * sigma**2))
weight /= weight.sum()


def cq_puddles(mu, thermal):
    return np.sum(weight * cq_formula(mu + shift, thermal))


puddle_300 = cq_puddles(0.0, kT)
puddle_77 = cq_puddles(0.0, k_B * 77)
print(f"puddle rms energy (rough input) = {1000*sigma:.0f} meV")
print(f"minimum with puddles (local parallel average), 300 K = {puddle_300:.3f} uF/cm2")
print(f"minimum with puddles (local parallel average), 77 K = {puddle_77:.3f} uF/cm2")
print(f"ratio of minima 300 K/77 K: clean {300/77:.2f}, "
      f"puddles {puddle_300/puddle_77:.2f}")
print(f"same average, change of C_q at fixed mean mu (not density) of 0.3 eV = "
      f"{100*(cq_puddles(0.3, kT)/cq_formula(0.3, kT)-1):.3f} %")
trap_density = 1e12                       # 1/(cm2 eV), rough
print(f"trap density (rough input) = {trap_density:.0e} /(cm2 eV)")
print(f"trap capacitance = {trap_density*e*1e6:.3f} uF/cm2")
print(f"lattice hopping for this velocity = {hopping:.3f} eV")
print(f"nearest-neighbour band-shape change of C_q at 0 eV = {100*lattice_dev[0.0]:.3f} %")
print(f"nearest-neighbour band-shape change of C_q at 0.3 eV = {100*lattice_dev[0.3]:.3f} %")
kappa_below = 3.9                         # rough, SiO2 substrate
alpha = const.fine_structure * const.c / velocity / ((kappa + kappa_below) / 2)
v_rise = alpha / 4 * np.log(0.3 / kT)
print(f"substrate permittivity (rough input) = {kappa_below:.1f}")
print(f"interaction strength alpha = {alpha:.3f}")
print(f"exchange velocity rise, 0.3 eV to kT = {100*v_rise:.1f} %")
print(f"change of the minimum from this rise alone, without thermal-carrier exchange = {100*((1+v_rise)**-2-1):.1f} %")
field = dens * e * 1e18 / (kappa * const.epsilon_0)     # V/m
breakdown = 4.0                           # MV/cm, rough
print(f"oxide field at mu = 0.3 eV = {field/1e8:.3f} MV/cm")
print(f"breakdown field (rough input) = {breakdown:.0f} MV/cm")
assert field / 1e8 < breakdown
barrier, mass = 2.0 - 0.3, 0.2            # eV from Fermi level, electron masses
decay = np.sqrt(2 * mass * const.m_e * e) / const.hbar * 1e-9
action = 2 * decay * quad(lambda z: np.sqrt(barrier - field * 1e-9 * z),
                          0, thickness)[0]
attempt = 1e15                            # 1/s, rough upper value
print(f"tunnel barrier {barrier:.1f} eV, mass {mass:.1f} m_e (rough inputs)")
print(f"tunnel transmission = {np.exp(-action):.1e}")
print(f"attempt rate (rough upper input) = {attempt:.0e} /s")
print(f"escape rate per carrier = {attempt*np.exp(-action):.1e} /s")
print(f"angular frequency of a 1 MHz signal = {2*np.pi*1e6:.2e} /s")
print("no test failed")
```

It prints:

```
INPUTS (rough typical values)
temperature = 300 K, kT = 25.85 meV
band velocity = 1.0e+06 m/s, hbar v = 0.6582 eV nm
oxide permittivity = 16, thickness = 5 nm
oxide capacitance, ideal stack without interface gap = 2.833 uF/cm2
QUANTUM CAPACITANCE
high-doping slope = 23.54 uF/cm2 per eV
minimum at 300 K = 0.8437 uF/cm2
minimum at 300 K, from carrier integral = 0.8437 uF/cm2
minimum at 300 K, from lattice sum = 0.8439 uF/cm2
minimum at 77 K = 0.2166 uF/cm2
minimum at 400 K = 1.1250 uF/cm2
TABLE AT 300 K
mu(eV) V_G(V) N(1e12/cm2) E_F(eV) C_q(uF/cm2) C_total(uF/cm2)
0.00 -0.0000 -0.000 0.0000 0.8437 0.6501
0.05 0.0680 0.318 0.0658 1.3415 0.9104
0.10 0.1504 0.892 0.1102 2.3795 1.2933
0.20 0.3753 3.100 0.2054 4.7091 1.7690
0.30 0.6830 6.774 0.3036 7.0629 2.0221
linear law in mu good to 1% above mu/kT = 3.92
that is mu = 0.1014 eV at 300 K
at mu = 0.3 eV: slope*mu = 7.0629 uF/cm2
at mu = 0.3 eV: slope*E_F = 7.1486 uF/cm2
same with thermal correction = 7.0634 uF/cm2
NEGLECTED EFFECTS
puddle rms energy (rough input) = 50 meV
minimum with puddles (local parallel average), 300 K = 1.276 uF/cm2
minimum with puddles (local parallel average), 77 K = 0.966 uF/cm2
ratio of minima 300 K/77 K: clean 3.90, puddles 1.32
same average, change of C_q at fixed mean mu (not density) of 0.3 eV = 0.001 %
trap density (rough input) = 1e+12 /(cm2 eV)
trap capacitance = 0.160 uF/cm2
lattice hopping for this velocity = 3.090 eV
nearest-neighbour band-shape change of C_q at 0 eV = 0.018 %
nearest-neighbour band-shape change of C_q at 0.3 eV = 0.339 %
substrate permittivity (rough input) = 3.9
interaction strength alpha = 0.220
exchange velocity rise, 0.3 eV to kT = 13.5 %
change of the minimum from this rise alone, without thermal-carrier exchange = -22.3 %
oxide field at mu = 0.3 eV = 0.766 MV/cm
breakdown field (rough input) = 4 MV/cm
tunnel barrier 1.7 eV, mass 0.2 m_e (rough inputs)
tunnel transmission = 6.1e-13
attempt rate (rough upper input) = 1e+15 /s
escape rate per carrier = 6.1e+02 /s
angular frequency of a 1 MHz signal = 6.28e+06 /s
no test failed
```
